# Why alkali quantum defects follow core nodes and the centrifugal barrier: a program that tests the result

```python
# Result under test: the alkali quantum defect delta_l in E = -1/(2 (n-delta_l)^2)
# is the continuous number of extra radial nodes relative to hydrogen; core shells
# of the same l supply whole nodes, and the centrifugal barrier makes delta small
# when l is too high for the electron to enter the core.
# Symbols: l angular momentum, n principal number, nu = 1/sqrt(-2E),
# u(r) radial function, alpha core polarizability. Algebra in atomic units.
# Method: frozen-core non-relativistic Hartree-Fock on a Legendre-Lobatto grid.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import roots_jacobi, eval_legendre, jv, yv
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
LETTER = "spdf"


def radial_grid(count, scale, box):
    """Points, weights and matrix of -1/2 d2/dr2 for vectors sqrt(weight)*u."""
    order = count + 1
    x = roots_jacobi(count, 1, 1)[0]
    b = 1 + 2 * scale / box
    r = scale * (1 + x) / (b - x)
    slope = scale * (1 + b) / (b - x) ** 2
    weight = 2 * slope / (order * (order + 1) * eval_legendre(order, x) ** 2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    sign = (-1.0) ** np.arange(count)
    kinetic = np.outer(sign, sign) / gap ** 2
    np.fill_diagonal(kinetic, order * (order + 1) / (6 * (1 - x ** 2)))
    return r, weight, kinetic / np.outer(slope, slope)


BOX = 1000.0
r, weight, kinetic = radial_grid(240, 20.0, BOX)
root_w = np.sqrt(weight)


def free_part(l):
    return kinetic + np.diag(l * (l + 1) / (2 * r ** 2))


def coulomb_kernel(k):
    """Matrix of r_<^k / r_>^(k+1), obtained by solving the Poisson equation."""
    side = 1 / (r * root_w)
    inverse = np.linalg.inv(free_part(k))
    inner = (2 * k + 1) / 2 * side[:, None] * inverse * side[None, :]
    return inner + np.outer((r / BOX) ** k, (r / BOX) ** k) / BOX


KERNEL = [coulomb_kernel(k) for k in range(6)]
ANGULAR = {(l, k, m): float(wigner_3j(l, k, m, 0, 0, 0) ** 2)
           for l in range(4) for m in range(3)
           for k in range(abs(l - m), l + m + 1, 2)}


def direct_potential(charge, core):
    density = sum(2 * (2 * m + 1) * (vecs ** 2).sum(axis=1)
                  for m, vecs in core.items())
    return -charge / r + KERNEL[0] @ density, density


def fock(l, local, core):
    matrix = free_part(l) + np.diag(local)
    for m, vecs in core.items():
        pair = vecs @ vecs.T
        for k in range(abs(l - m), l + m + 1, 2):
            matrix -= (2 * m + 1) * ANGULAR[l, k, m] * pair * KERNEL[k]
    return matrix


def solve_core(charge, shells):
    """Closed-shell Hartree-Fock; shells[l] is the number of filled shells."""
    a = 0.606 * charge ** (1 / 3)
    guess = -(1 + (charge - 1) / (1 + a * r) ** 2) / r
    matrices = {l: free_part(l) + np.diag(guess) for l in shells}
    previous = None
    for _ in range(120):
        core, levels = {}, []
        for l, number in shells.items():
            e, v = eigh(matrices[l], subset_by_index=[0, number - 1])
            core[l] = v
            levels.extend(e)
        levels = np.array(levels)
        if previous is not None and np.max(abs(levels - previous)) < 1e-7:
            return core
        previous = levels
        local, _ = direct_potential(charge, core)
        matrices = {l: 0.4 * matrices[l] + 0.6 * fock(l, local, core)
                    for l in shells}
    raise AssertionError("Hartree-Fock iteration did not converge")


def defect(energies, index, l):
    return l + 1 + index - 1 / np.sqrt(-2 * energies[index])


def node_radii(vector):
    u = vector / root_w
    strong = np.where(abs(u) > 1e-6 * abs(u).max())[0]
    roots = CubicSpline(np.sqrt(r), u).roots(extrapolate=False) ** 2
    return np.sort(roots[(roots > r[strong[0]]) & (roots < r[strong[-1]])])


def hydrogen_node_count(radius, l):
    """Continuous node count of the zero-energy hydrogen wave up to radius."""
    x = np.linspace(0.5, np.sqrt(8 * radius), 4000)
    theta = np.unwrap(np.arctan2(yv(2 * l + 1, x), jv(2 * l + 1, x)))
    return theta[-1] / np.pi + 0.5


def phase_defect(effective_charge, l):
    """Semiclassical extra phase at zero energy, divided by pi."""
    t = np.linspace(np.log(1e-4), np.log(60.0), 200001)
    s = np.exp(t)
    barrier = (l + 0.5) ** 2
    inside = np.sqrt(np.maximum(2 * s * effective_charge(s) - barrier, 0))
    outside = np.sqrt(np.maximum(2 * s - barrier, 0))
    return np.sum(inside - outside) * (t[1] - t[0]) / np.pi


def gaussian_core(symbol, ranges, ecp):
    """Polarizability and top core level from finite-field Gaussian HF."""
    basis = [[l, [float(low * ratio ** i), 1.0]]
             for l, (low, ratio, number) in enumerate(ranges)
             for i in range(number)]
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis}, ecp=ecp,
                charge=1, verbose=0)
    z = mol.intor("int1e_r")[2]
    h = scf.hf.get_hcore(mol)

    def run(field):
        mf = scf.RHF(mol)
        mf.get_hcore = lambda *args: h + field * z
        mf.conv_tol = 1e-11
        mf.kernel()
        assert mf.converged
        return mf
    field = 0.005
    rest, pulled = run(0.0), run(field)
    alpha = -np.sum(pulled.make_rdm1() * z) / field
    from_energy = 2 * (rest.e_tot - pulled.e_tot) / field ** 2
    assert abs(alpha / from_energy - 1) < 0.01
    return alpha, rest.mo_energy[mol.nelectron // 2 - 1]


def inverse_fourth(l):
    """Limit of n^3 <r^-4> for hydrogen."""
    return 3 / (2 * (l - 0.5) * l * (l + 0.5) * (l + 1) * (l + 1.5))


for l in (2, 3):
    value = quad(lambda x: 256 * jv(2 * l + 1, x) ** 2 / x ** 5,
                 0.01, 100, limit=500)[0]
    assert abs(value / inverse_fourth(l) - 1) < 1e-4

hydrogen = [eigh(free_part(l) - np.diag(1 / r)) for l in range(4)]
for l in range(4):
    for n in (l + 1, 15):
        assert abs(hydrogen[l][0][n - l - 1] + 0.5 / n ** 2) < 1e-7

ATOMS = [
    dict(name="Na", charge=11, shells={0: 2, 1: 1},
         quoted=[1.35, 0.86, 0.015], ecp={}, level_tol=0.005,
         ranges=[(0.1, 2.5, 14), (0.08, 2.5, 10), (0.15, 2.5, 5)]),
    dict(name="Cs", charge=55, shells={0: 5, 1: 4, 2: 2},
         quoted=[4.05, 3.59, 2.47, 0.03], ecp={"Cs": "def2-svp"},
         level_tol=0.05,
         ranges=[(0.03, 2.0, 10), (0.03, 2.0, 10), (0.05, 2.0, 7)]),
]

print("energies eV, lengths angstrom; defects and nu have no unit")
for atom in ATOMS:
    name, charge, shells = atom["name"], atom["charge"], atom["shells"]
    core = solve_core(charge, shells)
    local, density = direct_potential(charge, core)
    assert abs(density.sum() - (charge - 1)) < 1e-8
    alpha, gaussian_level = gaussian_core(name, atom["ranges"], atom["ecp"])

    # Core radius: half an electron of core charge lies outside it.
    antiderivative = CubicSpline(r, density / weight).antiderivative()
    s = np.linspace(0.3, 8, 8000)
    outside = antiderivative(30.0) - antiderivative(s)
    core_radius = np.interp(0.5, outside[::-1], s[::-1])
    effective_charge = CubicSpline(np.r_[0, r], np.r_[charge, -r * local])
    polarization = (alpha / (2 * r ** 4)
                    * np.expm1(-(r / core_radius) ** 6))
    print(f"{name}+ polarizability {alpha * ANG ** 3:.3f} angstrom^3"
          f" ({alpha:.3f} a.u.)")
    print(f"{name}+ core radius {core_radius * ANG:.3f} angstrom")

    direct_defects = []
    top = len(atom["quoted"]) - 1
    for l, quoted in enumerate(atom["quoted"]):
        label = name + " " + LETTER[l]
        filled = shells.get(l, 0)
        high = filled + 13 - l
        matrix = fock(l, local, core)
        energies, vectors = eigh(matrix)
        if l == 1:
            level = energies[filled - 1]
            assert abs(level - gaussian_level) < atom["level_tol"]
            print(f"{name}+ top core p level: grid {level * EV:.2f},"
                  f" Gaussian {gaussian_level * EV:.2f} eV")
        first_nodes = node_radii(vectors[:, filled])
        high_nodes = node_radii(vectors[:, high])
        assert len(first_nodes) == filled
        assert len(high_nodes) == high

        first, limit = defect(energies, filled, l), defect(energies, high, l)
        polarized = defect(eigh(matrix + np.diag(polarization),
                                eigvals_only=True), high, l)
        j = int(np.argmax(high_nodes > 7.0))
        from_nodes = j + 1 - hydrogen_node_count(high_nodes[j], l)
        assert abs(from_nodes - limit) < 0.05

        edge = (l * (l + 1) / (2 * core_radius ** 2)
                - effective_charge(core_radius) / core_radius)
        inner = quad(lambda q: 2 * q * jv(2 * l + 1, np.sqrt(8 * q)) ** 2,
                     0, core_radius)[0]
        u15 = hydrogen[l][1][:, 14 - l] / root_w
        numeric = 15 ** 3 * CubicSpline(r, u15 ** 2).integrate(0, core_radius)
        assert abs(numeric / inner - 1) < 0.08

        nu = 1 / np.sqrt(-2 * energies[filled])
        print(f"{label}: core shells {filled}, first valence"
              f" {energies[filled] * EV:.3f} eV, nu {nu:.3f}, defect {first:.3f}")
        print(f"  n={l + 1 + high} defect: HF {limit:.4f},"
              f" with polarization {polarized:.4f}, quoted {quoted}")
        print(f"  defect from node {j + 1} at {high_nodes[j] * ANG:.3f}"
              f" angstrom: {from_nodes:.3f}")
        print(f"  at core edge {edge * EV:.2f} eV;"
              f" hydrogen n^3*weight inside {inner:.2e}")

        if l == top:
            formula = alpha * inverse_fourth(l) / 2
            assert edge > 0
            assert abs((polarized - limit) / formula - 1) < 0.3
            assert abs(polarized / quoted - 1) < 0.5
            print(f"  polarization part: formula {formula:.4f},"
                  f" solved {polarized - limit:.4f}")
        else:
            assert abs(polarized - quoted) < 0.35
        if l < 2:
            assert edge < 0
        if l == 0:
            a, b = first_nodes[-1], high_nodes[filled - 1]
            assert abs(b / a - 1) < 0.08
            print(f"  node {filled}: first valence {a * ANG:.4f},"
                  f" n={1 + high} {b * ANG:.4f} angstrom")

    # One and the same electrostatic core potential; only the barrier changes.
    for l in range(4):
        index = shells.get(l, 0) + 13 - l
        e = eigh(free_part(l) + np.diag(local), eigvals_only=True)
        direct_defects.append(defect(e, index, l))
    assert all(np.diff(direct_defects) < 0)
    print(f"{name} electrostatic core only, defects s p d f: "
          + " ".join(f"{d:.4f}" for d in direct_defects))
    phases = [phase_defect(effective_charge, l) for l in (0, 1)]
    for l in (0, 1):
        assert abs(phases[l] - direct_defects[l]) < 0.15
    print(f"{name} phase integral, s p: "
          + " ".join(f"{p:.3f}" for p in phases))

print("done: every assertion held")
```

It prints:

```
energies eV, lengths angstrom; defects and nu have no unit
Na+ polarizability 0.140 angstrom^3 (0.945 a.u.)
Na+ core radius 0.790 angstrom
Na s: core shells 2, first valence -4.947 eV, nu 1.658, defect 1.342
  n=16 defect: HF 1.3221, with polarization 1.3442, quoted 1.35
  defect from node 4 at 5.593 angstrom: 1.310
  at core edge -19.68 eV; hydrogen n^3*weight inside 3.56e-01
  node 2: first valence 0.5476, n=16 0.5384 angstrom
Na+ top core p level: grid -48.90, Gaussian -48.91 eV
Na p: core shells 1, first valence -2.978 eV, nu 2.137, defect 0.863
  n=15 defect: HF 0.8368, with polarization 0.8544, quoted 0.86
  defect from node 3 at 7.105 angstrom: 0.816
  at core edge -7.47 eV; hydrogen n^3*weight inside 1.79e-01
Na d: core shells 0, first valence -1.515 eV, nu 2.997, defect 0.003
  n=14 defect: HF 0.0056, with polarization 0.0146, quoted 0.015
  defect from node 1 at 5.133 angstrom: -0.010
  at core edge 16.95 eV; hydrogen n^3*weight inside 4.30e-03
  polarization part: formula 0.0090, solved 0.0090
Na electrostatic core only, defects s p d f: 1.2105 0.6364 0.0016 0.0000
Na phase integral, s p: 1.178 0.569
Cs+ polarizability 2.344 angstrom^3 (15.819 a.u.)
Cs+ core radius 1.723 angstrom
Cs s: core shells 5, first valence -3.347 eV, nu 2.016, defect 3.984
  n=19 defect: HF 3.9364, with polarization 3.9942, quoted 4.05
  defect from node 7 at 7.191 angstrom: 3.920
  at core edge -8.88 eV; hydrogen n^3*weight inside 8.05e-01
  node 5: first valence 1.1911, n=19 1.1639 angstrom
Cs+ top core p level: grid -23.37, Gaussian -23.42 eV
Cs p: core shells 4, first valence -2.287 eV, nu 2.439, defect 3.561
  n=18 defect: HF 3.4991, with polarization 3.5512, quoted 3.59
  defect from node 5 at 4.376 angstrom: 3.489
  at core edge -6.31 eV; hydrogen n^3*weight inside 1.57e+00
Cs d: core shells 2, first valence -1.817 eV, nu 2.736, defect 2.264
  n=16 defect: HF 2.3694, with polarization 2.4907, quoted 2.47
  defect from node 4 at 8.249 angstrom: 2.338
  at core edge -1.18 eV; hydrogen n^3*weight inside 3.29e-01
Cs f: core shells 0, first valence -0.851 eV, nu 3.998, defect 0.002
  n=14 defect: HF 0.0047, with polarization 0.0317, quoted 0.03
  defect from node 1 at 8.300 angstrom: -0.029
  at core edge 6.52 eV; hydrogen n^3*weight inside 1.01e-02
  polarization part: formula 0.0251, solved 0.0271
Cs electrostatic core only, defects s p d f: 3.7549 3.2520 2.0295 0.0015
Cs phase integral, s p: 3.733 3.241
done: every assertion held
```
